# Lele's sixth-order compact second derivative against the explicit seven-point stencil: test program

```python
"""
Result under test: the tridiagonal compact second derivative
  al*f''[i-1] + f''[i] + al*f''[i+1]
     = a*(f[i+1]-2f[i]+f[i-1])/h^2 + b*(f[i+2]-2f[i]+f[i-2])/(4h^2)
is of sixth order only for al=2/11, a=12/11, b=3/11, and it resolves plane
waves better than the explicit seven-point stencil at every wavenumber.
Symbols: h grid spacing, k wavenumber, theta = k*h, s = sin^2(theta/2),
w2 = the value a scheme gives in place of theta^2 (so f'' -> -w2/h^2 f).
Example: electron in a harmonic well on a periodic grid, in eV and angstrom.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

# ---------- coefficients from exactness on monomials x^p (h = 1) ----------
al, a, b = sp.symbols("al a b")


def compact_residual(p):
    """Right side minus left side of the scheme for f = x^p at x = 0."""
    even = 1 + (-1) ** p
    right = a * even + b * sp.Rational(2 ** p, 4) * even
    left = p * (p - 1) * (al * even + (1 if p == 2 else 0))
    return sp.expand(right - left)


solutions = sp.solve([compact_residual(p) for p in (2, 4, 6)],
                     [al, a, b], dict=True)
assert len(solutions) == 1
coef = solutions[0]
assert coef[al] == sp.Rational(2, 11)
assert coef[a] == sp.Rational(12, 11)
assert coef[b] == sp.Rational(3, 11)
assert all(compact_residual(p) == 0 for p in (3, 5, 7))
residual8 = compact_residual(8).subs(coef) / sp.factorial(8)
assert residual8 == sp.Rational(23, 55440)

c1, c2, c3 = sp.symbols("c1 c2 c3")
equations = [2 * (c1 + c2 * 2 ** p + c3 * 3 ** p) - (2 if p == 2 else 0)
             for p in (2, 4, 6)]
ex = sp.solve(equations, [c1, c2, c3], dict=True)[0]
side = [ex[c1], ex[c2], ex[c3]]
centre = -2 * sum(side)
assert side == [sp.Rational(3, 2), sp.Rational(-3, 20), sp.Rational(1, 90)]
assert centre == sp.Rational(-49, 18)

# ---------- plane-wave response: definition against closed forms in s -----
s, t = sp.symbols("s t")


def compact_response(cos1, cos2):
    top = 2 * coef[a] * (1 - cos1) + coef[b] / 2 * (1 - cos2)
    return top / (1 + 2 * coef[al] * cos1)


def explicit_response(cosines):
    return -(centre + 2 * sum(c * q for c, q in zip(side, cosines)))


cheb = [sp.chebyshevt(m, 1 - 2 * s) for m in (1, 2, 3)]
assert sp.simplify(compact_response(cheb[0], cheb[1])
                   - 12 * s * (5 - s) / (15 - 8 * s)) == 0
assert sp.expand(explicit_response(cheb)
                 - (4 * s + 4 * s ** 2 / 3 + 32 * s ** 3 / 45)) == 0

series_c = sp.series(compact_response(sp.cos(t), sp.cos(2 * t)),
                     t, 0, 10).removeO()
series_e = sp.series(explicit_response([sp.cos(m * t) for m in (1, 2, 3)]),
                     t, 0, 10).removeO()
for ser in (series_c, series_e):
    ser = sp.expand(ser)
    assert [ser.coeff(t, p) for p in (2, 4, 6)] == [1, 0, 0]
C_compact = -sp.expand(series_c).coeff(t, 8)
C_explicit = -sp.expand(series_e).coeff(t, 8)
assert C_compact == residual8 / (1 + 2 * coef[al])
assert C_compact == sp.Rational(23, 75600)
assert C_explicit == sp.Rational(1, 560)


def w2_compact(theta):
    q = np.sin(theta / 2) ** 2
    return 12 * q * (5 - q) / (15 - 8 * q)


def w2_explicit(theta):
    q = np.sin(theta / 2) ** 2
    return 4 * q + 4 * q ** 2 / 3 + 32 * q ** 3 / 45


# Power series of theta^2 in s, from its coefficient recursion.
for theta in (0.7, 2.0, 2.6):
    q = np.sin(theta / 2) ** 2
    g, total = 4.0, 0.0
    for n in range(1, 1500):
        total += g * q ** n
        g *= 2 * n * n / ((n + 1) * (2 * n + 1))
    assert abs(total - theta ** 2) < 1e-11

# ---------- periodic matrices built from the definitions ------------------
AL, A, B = (float(coef[x]) for x in (al, a, b))


def pair_shift(size, m):
    eye = np.eye(size)
    return np.roll(eye, m, axis=1) + np.roll(eye, -m, axis=1)


def second_derivative(size, scheme):
    """Matrix of h^2 d^2/dx^2 on a periodic grid."""
    eye = np.eye(size)
    if scheme == "explicit":
        return float(centre) * eye + sum(
            float(c) * pair_shift(size, m + 1) for m, c in enumerate(side))
    if scheme == "compact":
        left = eye + AL * pair_shift(size, 1)
        right = (A * (pair_shift(size, 1) - 2 * eye)
                 + B / 4 * (pair_shift(size, 2) - 2 * eye))
        return np.linalg.solve(left, right)
    modes = 2 * np.pi * (np.arange(size) - size // 2) / size
    lag = np.subtract.outer(np.arange(size), np.arange(size))
    return -sum(q ** 2 * np.cos(q * lag) for q in modes) / size


n_test = 64
left_matrix = np.eye(n_test) + AL * pair_shift(n_test, 1)
left_min = np.linalg.eigvalsh(left_matrix).min()
assert abs(left_min - 7 / 11) < 1e-12
D_c = second_derivative(n_test, "compact")
D_e = second_derivative(n_test, "explicit")
assert np.allclose(D_c, D_c.T, atol=1e-12)

angles = 2 * np.pi * np.arange(1, n_test // 2 + 1) / n_test
measured = {"compact": [], "explicit": []}
for q in angles:
    wave = np.cos(q * np.arange(n_test))
    for name, D in (("compact", D_c), ("explicit", D_e)):
        measured[name].append(-(wave @ D @ wave) / (wave @ wave))
measured = {name: np.array(v) for name, v in measured.items()}
assert np.allclose(measured["compact"], w2_compact(angles), atol=1e-11)
assert np.allclose(measured["explicit"], w2_explicit(angles), atol=1e-11)
assert np.all(measured["explicit"] < measured["compact"])
assert np.all(measured["compact"] < angles ** 2)
rel_error = {name: 1 - v / angles ** 2 for name, v in measured.items()}
assert all(np.all(np.diff(v) > 0) for v in rel_error.values())

rho = (np.sqrt(105) - 11) / 4
tail = np.arange(2, 10)
assert np.allclose(D_c[0, tail],
                   -1125 / (16 * np.sqrt(105)) * rho ** tail, atol=1e-12)

# ---------- resolving limits ----------------------------------------------
response = {"explicit": w2_explicit, "compact": w2_compact}


def limit_angle(scheme, eps):
    return brentq(lambda q: 1 - response[scheme](q) / q ** 2 - eps,
                  0.05, np.pi, xtol=1e-13)


tolerances = (1e-1, 1e-2, 1e-3, 1e-4)
limits = {}
for eps in tolerances:
    for name in response:
        limits[name, eps] = limit_angle(name, eps)
        count = int(np.sum(rel_error[name] < eps))
        lower = angles[count - 1] if count else 0.0
        assert lower <= limits[name, eps] <= angles[count]
gain = float(C_explicit / C_compact) ** (1 / 6)
assert abs(limit_angle("compact", 1e-6) / limit_angle("explicit", 1e-6)
           - gain) < 0.01

# ---------- harmonic well --------------------------------------------------
KIN = const.hbar ** 2 / const.m_e / const.e * 1e20    # hbar^2/m, eV A^2
QUANTUM = 10.0                                        # hbar*omega, eV
BOX = 12.0                                            # box length, A


def levels(size, scheme):
    h = BOX / size
    x = (np.arange(size) - size // 2) * h
    ham = -KIN / (2 * h * h) * second_derivative(size, scheme)
    ham = (ham + ham.T) / 2 + np.diag(QUANTUM ** 2 * x ** 2 / (2 * KIN))
    return np.linalg.eigvalsh(ham)


spectra = {name: levels(30, name) for name in
           ("explicit", "compact", "fourier")}
assert np.all(spectra["explicit"] <= spectra["compact"] + 1e-9)
assert np.all(spectra["compact"] <= spectra["fourier"] + 1e-9)
assert abs(spectra["fourier"][0] - QUANTUM / 2) < 1e-9

length2 = KIN / QUANTUM                               # squared width, A^2
k8 = 105 * (QUANTUM / (2 * KIN)) ** 4                 # <k^8>, A^-8
k_grid = np.linspace(-15, 15, 6001)
dk = k_grid[1] - k_grid[0]
k_density = np.sqrt(length2 / np.pi) * np.exp(-length2 * k_grid ** 2)
assert abs(np.sum(k_density * k_grid ** 8) * dk / k8 - 1) < 1e-8

constants_C = {"explicit": float(C_explicit), "compact": float(C_compact)}
table = {}
for size in (30, 60, 120):
    h = BOX / size
    inside = np.abs(k_grid) <= np.pi / h
    kk, dens = k_grid[inside], k_density[inside]
    for name in response:
        actual = levels(size, name)[0] - QUANTUM / 2
        leading = -constants_C[name] / 2 * KIN * h ** 6 * k8
        average = KIN / 2 * dk * np.sum(
            dens * (response[name](kk * h) / h ** 2 - kk ** 2))
        table[size, name] = (actual, leading, average)
        assert actual < 0
        assert abs(average / actual - 1) < 5e-3
orders = {}
for name in response:
    assert abs(table[120, name][1] / table[120, name][0] - 1) < 0.02
    orders[name] = np.log2(table[60, name][0] / table[120, name][0])
    assert abs(orders[name] - 6) < 0.1

LEVEL, TARGET = 4, 1e-3                               # fifth level, eV


def fewest_points(scheme):
    """Smallest size from which all sizes up to 100 meet the target."""
    best = None
    for size in range(100, 20, -1):
        err = levels(size, scheme)[LEVEL] - QUANTUM * (LEVEL + 0.5)
        if abs(err) >= TARGET:
            break
        best = (size, err)
    return best


need = {name: fewest_points(name) for name in response}
point_ratio = need["explicit"][0] / need["compact"][0]
assert 1.25 < point_ratio < 1.40

# ---------- printed numbers -------------------------------------------------
print("alpha, a, b =", coef[al], coef[a], coef[b])
print("residual constant of h^6 f(8) =", residual8)
print("error constants C: compact", C_compact, " explicit", C_explicit)
print(f"ratio of C = {C_explicit / C_compact} ="
      f" {float(C_explicit / C_compact):.4f}")
print(f"coarsening factor, sixth root = {gain:.4f}; cubed {gain**3:.3f}")
print(f"smallest eigenvalue of left matrix = {left_min:.4f}")
print(f"w2 at theta=pi: explicit {w2_explicit(np.pi):.4f},"
      f" compact {w2_compact(np.pi):.4f}, exact {np.pi**2:.4f}")
print(f"decay factor rho = {rho:.4f}")
print("h^2 x weights, j = 0..5:")
print("  compact ", " ".join(f"{v:.5f}" for v in D_c[0, :6]))
print("  explicit", " ".join(f"{v:.5f}" for v in D_e[0, :6]))
print("resolving limits (eps; theta, theta/pi, points per wavelength):")
for eps in tolerances:
    for name in response:
        q = limits[name, eps]
        print(f"  {eps:.0e} {name:8s} {q:.4f} {q/np.pi:.4f}"
              f" {2*np.pi/q:.2f}")
print("ratio of limits compact/explicit:", " ".join(
    f"{limits['compact', e] / limits['explicit', e]:.3f}"
    for e in tolerances))
print(f"hbar^2/m = {KIN:.5f} eV A^2")
print("plane-wave energy limit at h = 0.2 A (eV):")
for eps in (1e-2, 1e-3):
    vals = [KIN * limits[n, eps] ** 2 / (2 * 0.2 ** 2) for n in response]
    print(f"  eps {eps:.0e}: explicit {vals[0]:.1f}, compact {vals[1]:.1f}")
print(f"  grid maximum (theta = pi): {KIN*np.pi**2/(2*0.2**2):.1f}")
print(f"well: quantum {QUANTUM:.1f} eV, box {BOX:.1f} A,"
      f" width {np.sqrt(length2):.4f} A")
print(f"<k^8> of ground state = {k8:.4f} A^-8")
print("ground-state error (eV): h/A, scheme, actual, leading, average")
for (size, name), row in table.items():
    print(f"  {BOX/size:.1f} {name:8s}", " ".join(f"{v:.4e}" for v in row))
print(f"observed order 0.2->0.1 A: explicit {orders['explicit']:.3f},"
      f" compact {orders['compact']:.3f}")
print(f"fifth level {QUANTUM*(LEVEL+0.5):.1f} eV, target {TARGET:.0e} eV:")
for name, (size, err) in need.items():
    print(f"  {name:8s} {size} points, h = {BOX/size:.4f} A,"
          f" error {err:.3e} eV")
print(f"ratio of point counts = {point_ratio:.3f}")
print("all assertions hold")
```

Output:

```
alpha, a, b = 2/11 12/11 3/11
residual constant of h^6 f(8) = 23/55440
error constants C: compact 23/75600  explicit 1/560
ratio of C = 135/23 = 5.8696
coarsening factor, sixth root = 1.3431; cubed 2.423
smallest eigenvalue of left matrix = 0.6364
w2 at theta=pi: explicit 6.0444, compact 6.8571, exact 9.8696
decay factor rho = -0.1883
h^2 x weights, j = 0..5:
  compact  -2.92430 1.66682 -0.24320 0.04579 -0.00862 0.00162
  explicit -2.72222 1.50000 -0.15000 0.01111 0.00000 0.00000
resolving limits (eps; theta, theta/pi, points per wavelength):
  1e-01 explicit 2.2189 0.7063 2.83
  1e-01 compact  2.5422 0.8092 2.47
  1e-02 explicit 1.4020 0.4463 4.48
  1e-02 compact  1.7444 0.5553 3.60
  1e-03 explicit 0.9284 0.2955 6.77
  1e-03 compact  1.2028 0.3828 5.22
  1e-04 explicit 0.6248 0.1989 10.06
  1e-04 compact  0.8252 0.2627 7.61
ratio of limits compact/explicit: 1.146 1.244 1.296 1.321
hbar^2/m = 7.61996 eV A^2
plane-wave energy limit at h = 0.2 A (eV):
  eps 1e-02: explicit 187.2, compact 289.8
  eps 1e-03: explicit 82.1, compact 137.8
  grid maximum (theta = pi): 940.1
well: quantum 10.0 eV, box 12.0 A, width 0.8729 A
<k^8> of ground state = 19.4651 A^-8
ground-state error (eV): h/A, scheme, actual, leading, average
  0.4 explicit -4.7043e-04 -5.4244e-04 -4.6954e-04
  0.4 compact  -9.7674e-05 -9.2416e-05 -9.7624e-05
  0.2 explicit -8.1715e-06 -8.4756e-06 -8.1712e-06
  0.2 compact  -1.4647e-06 -1.4440e-06 -1.4647e-06
  0.1 explicit -1.3122e-07 -1.3243e-07 -1.3122e-07
  0.1 compact  -2.2644e-08 -2.2562e-08 -2.2644e-08
observed order 0.2->0.1 A: explicit 5.961, compact 6.015
fifth level 45.0 eV, target 1e-03 eV:
  explicit 71 points, h = 0.1690 A, error -9.376e-04 eV
  compact  54 points, h = 0.2222 A, error -9.049e-04 eV
ratio of point counts = 1.315
all assertions hold
```
